\section*{Singly Negative Carbon Vacancies in 4H-SiC at the Neutral-to-Doubly-Negative Level}

\section*{Setting}

A carbon vacancy in n-type 4H-SiC can hold zero, one or two extra electrons. Its charge states are then $V^0$, $V^-$ and $V^{2-}$, labelled by the electron number $n=0,1,2$. Let $E_n$ be the energy of the vacancy with its lattice relaxed for that $n$, and set $E_0=0$. The two one-electron levels are
\begin{equation}
e_1=E_1-E_0,\qquad e_2=E_2-E_1,\qquad U=e_2-e_1 .
\label{levels}
\end{equation}
The level $e_1$ is the $(0/-)$ level and $e_2$ is the $(-/2-)$ level. Both, and the Fermi level $\mu$, are measured from the conduction band edge, so levels in the gap are negative. The case of interest is $U<0$: the second electron is bound more deeply than the first.

The algebra uses atomic units, with $kT$ an energy; numbers are in eV and angstrom, with densities in cm$^{-3}$ and temperatures in K. The following assumptions hold until they are lifted.
\begin{itemize}
\item All vacancies considered sit on one type of lattice site and do not interact.
\item They exchange electrons with the crystal long enough to reach charge equilibrium. Their total number may be frozen in.
\item $V^0$ and $V^{2-}$ are spin singlets and $V^-$ is a doublet, so the spin weights are $1,2,1$. Any orbital or orientational weight is the same for the three states.
\end{itemize}
The example takes $e_1=-0.45$ eV and $e_2=-0.65$ eV, hence $U=-0.20$ eV. These are rough typical values for this defect.

\section*{(a) How can the second electron be bound more deeply?}

\textbf{Problem.} Describe the lattice around the vacancy by one coordinate $q$ with
\begin{equation}
E(n,q)=\varepsilon n+U_C\,\delta_{n,2}-Fnq+\tfrac12\kappa q^2 ,
\end{equation}
where $U_C>0$ is the Coulomb repulsion of the two electrons, $F$ the force exerted by each electron and $\kappa$ the stiffness. Find $U$, and find how the vibrations enter the relative populations.

\textbf{Solution.} The minimum over $q$ follows from $-Fn+\kappa q=0$, so $q_n=nF/\kappa$. Completing the square gives
\begin{equation}
E(n,q)=\underbrace{\varepsilon n+U_C\,\delta_{n,2}-\frac{F^2n^2}{2\kappa}}_{E_n}+\tfrac12\kappa\,(q-q_n)^2 .
\label{square}
\end{equation}
The relaxation energy grows as $n^2$, and this is what favours pairing. From the definitions,
\begin{align}
e_1&=\varepsilon-\frac{F^2}{2\kappa},\\
e_2&=\Big(2\varepsilon+U_C-\frac{2F^2}{\kappa}\Big)-\Big(\varepsilon-\frac{F^2}{2\kappa}\Big)
=\varepsilon+U_C-\frac{3F^2}{2\kappa},\\
U&=e_2-e_1=U_C-\frac{F^2}{\kappa}.
\end{align}
In this model $U$ is negative when $F^2/\kappa$ exceeds the repulsion. With the round values $U_C=0.30$ eV, $F=2.0$ eV/\AA\ and $\kappa=8.0$ eV/\AA$^2$, the lattice moves by $F/\kappa=0.25$ \AA\ per electron, $F^2/\kappa=0.50$ eV, and $U=0.30-0.50=-0.20$ eV. The three parameters were chosen to give this $U$; they are not a calculation of the vacancy.

For classical nuclei the last term of \eqref{square} contributes
\begin{equation}
\int_{-\infty}^{\infty}e^{-\kappa(q-q_n)^2/2kT}\,dq=\sqrt{\frac{2\pi kT}{\kappa}},
\end{equation}
which does not depend on $n$. For quantum nuclei of mass $M$, replacing $q$ by $q+q_n$ leaves the kinetic energy unchanged, so each charge state has the vibrational energies $\omega(m+\frac12)$ with the same $\omega=\sqrt{\kappa/M}$. The vibrational factor is again common and cancels from the population ratios. For $M$ equal to 28 atomic mass units the quantum is 0.035 eV, larger than $kT=0.026$ eV at 300 K. The classical vibrational factor $kT/\omega$ then exceeds the quantum one, $1/[2\sinh(\omega/2kT)]$, by about 8\%, but this error is the same for all three charge states and cancels too. Part (f) treats charge states whose vibrations differ.

\section*{(b) Where is the neutral-to-doubly-negative level?}

\textbf{Problem.} Find the Fermi level $\mu^*$ at which $V^0$ and $V^{2-}$ have equal formation energies, and the cost of $V^-$ there.

\textbf{Solution.} Each added electron is taken from a reservoir at energy $\mu$. Relative to $V^0$, the formation energies are
\begin{equation}
0,\qquad e_1-\mu,\qquad e_1+e_2-2\mu .
\end{equation}
Setting the last to zero gives
\begin{equation}
\mu^*=\frac{e_1+e_2}{2}.
\end{equation}
The cost of the singly negative state is then
\begin{equation}
e_1-\mu^*=\frac{e_1-e_2}{2}=-\frac U2=\frac{|U|}{2}.
\label{cost}
\end{equation}
In the example $\mu^*=-0.55$ eV and the cost is 0.100 eV, or 0.003675 hartree.

There is no Fermi level at which $V^-$ is the state of lowest energy. It would have to lie below $V^0$, which needs $\mu>e_1$, and below $V^{2-}$, which needs $\mu<e_2$. Both cannot hold when $e_2<e_1$. Singly negative vacancies are therefore present in equilibrium as thermal excitations.

\section*{(c) What fraction is singly negative at this level?}

\textbf{Problem.} Find the equilibrium fraction $f$ of $V^-$ at $\mu=\mu^*$, with its low- and high-temperature limits.

\textbf{Solution.} A given vacancy is in state $n$ with probability proportional to its spin weight times the Boltzmann factor of its formation energy:
\begin{equation}
w_0=1,\qquad w_1=2e^{-(e_1-\mu)/kT},\qquad w_2=e^{-(e_1+e_2-2\mu)/kT}.
\label{weights}
\end{equation}
The Boltzmann factor of the energy needed to create the vacancy itself multiplies all three and cancels, which is why the total number need not be in equilibrium. At $\mu^*$, equation \eqref{cost} gives $w_0=w_2=1$ and $w_1=2x$ with
\begin{equation}
x=e^{-|U|/2kT}.
\end{equation}
Hence
\begin{equation}
f=\frac{w_1}{w_0+w_1+w_2}=\frac{2x}{2+2x}=\frac{x}{1+x}
=\frac{1}{1+e^{|U|/2kT}} .
\label{main}
\end{equation}
The factor 2 from the spin of $V^-$ cancels the 2 that counts its two competitors, so no numerical prefactor remains.

For $kT\ll|U|/2$, $x$ is small and
\begin{equation}
f\simeq e^{-|U|/2kT}.
\end{equation}
This is the exponential suppression by half the magnitude of $U$. Since $x/f=1+x$, the pure exponential is too large by the relative amount $x$. In the opposite limit, $kT\gg|U|$, $x\to1$ and $f\to\frac12$: of the four spin occupations, two hold one electron.

At 300 K, $kT=0.02585$ eV and $|U|/2kT=0.100/0.02585=3.868$. Then $x=0.0209$ and $f=0.0209/1.0209=0.0205$. About one vacancy in fifty is singly negative. The derivation of \eqref{main} did not use the sign of $U$ if $|U|$ is replaced by $-U$. For $U=+0.20$ eV at the same temperature, $f=1/(1+e^{-3.868})=0.98$, so reversing the sign of $U$ exchanges a rare charge state for a dominant one.

\section*{(d) Why half of $|U|$?}

\textbf{Problem.} Explain the half by a reaction between vacancies. Then recover $f$ for a fixed number of electrons, without a Fermi level.

\textbf{Solution.} Consider
\begin{equation}
2V^-\longrightarrow V^0+V^{2-}.
\end{equation}
Its energy change is $E_0+E_2-2E_1=e_2-e_1=U$, so it releases $|U|$. Running it backwards costs $|U|$ and makes two singly negative vacancies, which is $|U|/2$ for each. The weights \eqref{weights} give the matching law of mass action,
\begin{equation}
\frac{w_1^2}{w_0w_2}=4\,e^{[-2(e_1-\mu)+(e_1+e_2-2\mu)]/kT}=4\,e^{U/kT}=4\,e^{-|U|/kT},
\label{mass}
\end{equation}
from which $\mu$ has dropped out. The full $|U|$ stands beside the square of the population; the square root halves it.

Now place $M$ electrons on $M$ vacancies. If $s$ vacancies hold one electron, $p=(M-s)/2$ hold a pair and $p$ are empty. The energy is $se_1+p(e_1+e_2)=(s+2p)e_1+pU=Me_1+pU$, and the statistical weight of a given $s$ is
\begin{equation}
W(s)=\frac{M!}{s!\,(p!)^2}\,2^s\,e^{-pU/kT},
\end{equation}
apart from the constant factor $e^{-Me_1/kT}$. Breaking one pair changes $s$ to $s+2$ and $p$ to $p-1$:
\begin{equation}
\frac{W(s+2)}{W(s)}=\frac{4p^2}{(s+1)(s+2)}\,e^{U/kT}.
\end{equation}
The most probable $s$ is where this ratio passes through one. For large $s$ this means $s^2=4p^2e^{-|U|/kT}$, or $s=2px$. Therefore
\begin{equation}
\frac sM=\frac{s}{2p+s}=\frac{2px}{2p+2px}=\frac{x}{1+x},
\end{equation}
which is \eqref{main}. Averaging $s$ numerically over $W(s)$ for $M=4000$ at 300 K gives a fraction of 0.0205, the same to these digits.

\section*{(e) What if the Fermi level is elsewhere?}

\textbf{Problem.} Find $f$ at $\mu=\mu^*+d$.

\textbf{Solution.} Put $t=d/kT$. The weights \eqref{weights} become $1$, $2xe^{t}$ and $e^{2t}$. Multiplying all of them by $e^{-t}$, which leaves the ratios unchanged, gives $e^{-t}$, $2x$ and $e^{t}$. Then
\begin{equation}
f(d)=\frac{2x}{2x+2\cosh t}=\frac{1}{1+e^{|U|/2kT}\cosh(d/kT)} .
\label{offset}
\end{equation}
Because $\cosh t\ge1$, with equality at $t=0$, the fraction is largest at $\mu^*$. Equation \eqref{main} is thus also an upper bound on the equilibrium fraction at any Fermi level, within the assumptions made.

For $|d|\gg kT$, $\cosh t\simeq e^{|t|}/2$ and
\begin{equation}
f(d)\simeq 2\,e^{-(|U|/2+|d|)/kT}.
\label{far}
\end{equation}
A displacement of 0.10 eV at 300 K lowers $f$ from 0.0205 to $8.7\times10^{-4}$.

\section*{(f) Can $|U|$ be read from the temperature dependence?}

\textbf{Problem.} Find the apparent activation energy of $f$ at $\mu^*$. Then let the charge states have different vibrational entropies.

\textbf{Solution.} With $\beta=1/kT$, $\ln f=-\ln(1+e^{\beta|U|/2})$, and
\begin{equation}
-\frac{d\ln f}{d\beta}=\frac{|U|}{2}\,\frac{e^{\beta|U|/2}}{1+e^{\beta|U|/2}}=(1-f)\frac{|U|}{2}.
\end{equation}
At 300 K this is $0.9795\times0.100=0.098$ eV, slightly below $|U|/2$. The deficit grows with $f$.

Let state $n$ have vibrational entropy $S_n$ in units of $k$, independent of temperature. Each weight in \eqref{weights} gains a factor $e^{S_n}$. The level is now defined by equal free energies of $V^0$ and $V^{2-}$, that is, by $w_0=w_2$. The mass-action ratio \eqref{mass} gains $e^{2S_1-S_0-S_2}$, and its square root is
\begin{equation}
\frac{w_1}{w_0}=2x\,e^{\Delta S},\qquad \Delta S=S_1-\tfrac12(S_0+S_2).
\end{equation}
Dividing $w_1$ by $2w_0+w_1$ gives
\begin{equation}
f=\frac{1}{1+e^{|U|/2kT-\Delta S}} .
\end{equation}
An entropy excess of one $k$ raises $f$ at 300 K from 0.020 to 0.054. The derivative with respect to $\beta$ is still $(1-f)|U|/2$. A single value of $f$ therefore cannot separate $U$ from $\Delta S$, whereas its temperature dependence can, if the Fermi level follows $\mu^*$ and $\Delta S$ is constant. A constant $\Delta S$ requires classical vibrations. When the quantum exceeds $kT$, the difference in vibrational energy enters the slope as well. If the frequency in $V^-$ is lowered by a factor $e$, which gives $\Delta S=1$ classically, the slope divided by $1-f$ at 300 K is 0.097 eV for the 0.035 eV mode of part (a) and 0.078 eV for a 0.10 eV mode, instead of 0.100 eV.

\section*{(g) What holds the Fermi level there?}

\textbf{Problem.} A crystal contains $N_V$ vacancies and $N_D$ nitrogen donors per unit volume. Which $N_D$ puts $\mu$ at $\mu^*$, and up to what temperature does this work for $N_V=N_D=10^{15}$ cm$^{-3}$?

\textbf{Solution.} Let $\langle n\rangle$ be the mean number of electrons per vacancy and $n_c$ the density of free electrons. With holes neglected and all donors ionized, neutrality requires
\begin{equation}
N_D=N_V\langle n\rangle+n_c .
\end{equation}
At $\mu^*$ the empty and doubly filled states are equally likely, so $\langle n\rangle=1$ and the condition is $N_D=N_V+n_c$. Equal densities suffice while $n_c\ll N_V$. The electrons obey
\begin{equation}
n_c=N_c\,e^{\mu/kT},\qquad N_c=2\times3\left(\frac{m\,kT}{2\pi}\right)^{3/2},
\end{equation}
for three conduction valleys with a rough mass $m=0.39$ electron masses each. The neutrality equation was solved numerically for $\mu$, including the small occupation of donors at $-0.08$ eV, with all levels held fixed relative to the band edge.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $x$ & $f$ at $\mu^*$ & $f$, neutral & $n_c$ (cm$^{-3}$)\\
300 & 0.021 & 0.020 & 0.020 & $1.1\times10^{10}$\\
400 & 0.055 & 0.052 & 0.052 & $3.3\times10^{12}$\\
500 & 0.098 & 0.089 & 0.089 & $1.0\times10^{14}$\\
600 & 0.145 & 0.126 & 0.100 & $5.8\times10^{14}$
\end{tabular}
\end{center}

Up to 500 K the vacancies hold the Fermi level within 0.005 eV of $\mu^*$. At 600 K more than half of the donor electrons are in the band, $\langle n\rangle$ falls to about 0.42, and $\mu$ drops 0.040 eV below $\mu^*$. Equation \eqref{offset} with $d/kT=-0.765$ then gives $0.145/(0.145+1.307)=0.100$. The formula for $f$ at $\mu^*$ remains valid; the condition $\mu=\mu^*$ has failed.

\section*{(h) How does this compare with a real crystal?}

\textbf{Problem.} Estimate the effects left out, and judge how typical the example is.

\textbf{Solution.} \emph{Value of $U$.} By \eqref{main}, at 300 K $f$ is 0.052 for $|U|=0.15$ eV and 0.008 for $|U|=0.25$ eV. An uncertainty of 0.05 eV in $U$ thus changes $f$ by a factor of about 2.5 either way.

\emph{Two lattice sites.} In 4H-SiC the vacancy can sit on a hexagonal or a cubic site, each with its own $U$ and $\mu^*$. Let half of the vacancies have the levels used so far (site A) and half have levels at $-0.52$ and $-0.62$ eV (site B), an illustrative choice with $|U|=0.10$ eV and $\mu^*=-0.57$ eV. For $N_D=N_V$ at 300 K, neutrality places the common Fermi level at $-0.559$ eV, between the two transition levels. The fractions are 0.019 on A and 0.118 on B, each below its own maximum of 0.020 and 0.126. The average is 0.068, dominated by the site with the smaller $|U|$.

\emph{Coulomb disorder.} At $10^{15}$ cm$^{-3}$ the radius of a sphere containing one vacancy is $r=(3/4\pi N_V)^{1/3}\approx620$ \AA. A charge of two at that distance, with relative permittivity 10, shifts an electron level by $2/(10\,r)$ in atomic units, or 0.005 eV. Used as $d$ in \eqref{offset}, this lowers $f$ by about 2\% at 300 K; a small level shift has no first-order effect because $f$ is stationary at $\mu^*$. This counts a single neighbour and gives only the order of magnitude. The surrounding charges also rearrange around a charged vacancy, which makes $U$ slightly more negative and lowers $f$ by a further amount of similar size.

\emph{Positive vacancies.} For a rough $(+/0)$ level at $-1.50$ eV, the ratio of $V^+$ to $V^0$ at $\mu^*$ is $2e^{-0.95\,\mathrm{eV}/kT}$, about $2\times10^{-8}$ at 600 K.

\emph{Time to reach equilibrium.} Let $V^-$ capture electrons with cross-section $\sigma$ at mean thermal speed $v=\sqrt{8kT/\pi m}$. In equilibrium, emission from $V^{2-}$ balances capture by $V^-$, so the emission rate is $\sigma v n_c\,w_1/w_2$. From \eqref{weights}, $w_1/w_2=2e^{(e_2-\mu)/kT}$, and the rate is
\begin{equation}
\sigma v n_c\frac{w_1}{w_2}=2\sigma vN_c\,e^{e_2/kT}.
\end{equation}
With an assumed $\sigma=10^{-15}$ cm$^2$, the emission time is 0.13 s at 300 K and $8.5\times10^4$ s, about a day, at 200 K. A smaller $\sigma$ lengthens it in proportion. This emission time $\tau$ sets how fast the balance between $V^0$ and $V^{2-}$ can shift, for example after the vacancies of a region have been filled with electrons; in a cold sample that balance may reflect its history. In a neutral crystal with $N_D=N_V$ the balance is fixed by the charge, and $f$ itself relaxes faster. An electron emitted by $V^{2-}$ is almost always caught by a $V^0$, provided $V^0$ captures about as well as $V^-$, so each emission makes two $V^-$. With half of the vacancies doubly negative, $V^-$ is created at rate $1/\tau$ per vacancy and removed in pairs at a rate proportional to $f^2$. For small $f$ this gives $df/dt\simeq(1-f^2/f_{\rm eq}^2)/\tau$ and a time constant $f_{\rm eq}\tau/2$: about 1 ms at 300 K and about two minutes at 200 K.

\emph{The real case.} The carbon vacancy is a negative-$U$ defect that limits carrier lifetime in 4H-SiC, and its acceptor levels lie roughly 0.4 to 0.7 eV below the conduction band. The vacancy density of $10^{15}$ cm$^{-3}$ used here is high for as-grown epitaxial layers and is closer to irradiated material. In a usual n-type device layer nitrogen far outnumbers the vacancies, and this breaks the condition $\mu=\mu^*$. Take $n_c\approx10^{15}$ cm$^{-3}$ at 300 K. Since $n_c=1.06\times10^{10}$ cm$^{-3}$ at $\mu^*$, the Fermi level lies above it by
\begin{equation}
d=kT\ln\frac{10^{15}}{1.06\times10^{10}}\approx0.30\ \mathrm{eV}.
\end{equation}
Equation \eqref{far} gives $f\approx2\times0.0209\times(1.06\times10^{-5})\approx4\times10^{-7}$, with nearly all vacancies doubly negative. The value of 2\% thus belongs to material whose net donor density, after compensation by any other acceptors, lies roughly between one half and three halves of the vacancy density (over this range $f$ stays above 0.017 at 300 K; it collapses once the donors reach twice the vacancy density), or to a region of a device where the Fermi level crosses $\mu^*$ in equilibrium. Under illumination or current flow the populations are set by capture and emission rates, and \eqref{main} does not apply.
